\section*{Statement and conventions}

An electron has charge $-e$ with $e>0$. It moves in one isolated band $E(\mathbf k)$, periodic in the reciprocal lattice and equal for both spins, under a potential energy $U(\mathbf r)$. No magnetic field acts, collisions are left out, and no electron changes its band. With $\mathbf v=\nabla_{\mathbf k}E/\hbar$ the semiclassical equations are
\begin{equation}
\dot{\mathbf r}=\mathbf v(\mathbf k),\qquad
\hbar\dot{\mathbf k}=-\nabla_{\mathbf r}U(\mathbf r).
\label{eom}
\end{equation}
The occupation $f(\mathbf r,\mathbf k,t)$ lies between 0 and 1 and is the same for both spins, so a phase-space element holds $2f\,d^3r\,d^3k/(2\pi)^3$ electrons. The current density meant here is the group-velocity current
\begin{equation}
\mathbf j=-2e\int_{\rm BZ}\frac{d^3k}{(2\pi)^3}\,f\,\mathbf v .
\label{j}
\end{equation}
The result has four parts.
\begin{enumerate}
\item $f$ is constant along every trajectory of (\ref{eom}).
\item A band that is filled at all $\mathbf r$ and $\mathbf k$ stays filled.
\item A filled band has $\mathbf j=0$.
\item A partly filled band carries
\begin{equation}
\mathbf j=+2e\int_{\rm BZ}\frac{d^3k}{(2\pi)^3}\,(1-f)\,\mathbf v,
\label{hole}
\end{equation}
which for a uniform crystal of volume $V$ is $+e/V$ times the sum of $\mathbf v$ over empty states, both spins counted.
\end{enumerate}

\section*{First route: the flow in phase space}

\paragraph{On ``divergence-free''.}
The divergence is taken in six dimensions, with $\mathbf r$ and $\mathbf k$ as independent coordinates:
\begin{equation}
\nabla_{\mathbf r}\cdot\dot{\mathbf r}+\nabla_{\mathbf k}\cdot\dot{\mathbf k}
=\nabla_{\mathbf r}\cdot\mathbf v(\mathbf k)
-\frac1\hbar\nabla_{\mathbf k}\cdot\nabla_{\mathbf r}U(\mathbf r)=0 .
\label{div}
\end{equation}
Each term vanishes by itself, because $\mathbf v$ does not depend on $\mathbf r$ and the force does not depend on $\mathbf k$. For a Hamiltonian $H(\mathbf r,\mathbf k)$ that is no such sum, the two terms are $\pm\hbar^{-1}\sum_i\partial^2H/\partial r_i\partial k_i$, and they cancel.

\paragraph{On ``so the volume is conserved''.}
Let $z=(\mathbf r,\mathbf k)$, and let $M_{ij}=\partial z_i(t)/\partial z_j(0)$ describe how neighbouring trajectories spread. Differentiating the equations of motion with respect to the starting point gives $\dot M=AM$ with $A_{ij}=\partial\dot z_i/\partial z_j$, taken on the trajectory. Over a time $dt$ the determinant is multiplied by $\det(1+A\,dt)=1+{\rm tr}A\,dt$ to first order, hence
\begin{equation}
\frac{d}{dt}\det M={\rm tr}(A)\,\det M .
\label{jac}
\end{equation}
The trace is the divergence (\ref{div}), which is zero. Since $\det M=1$ at $t=0$, it stays 1. A cell of phase space may be sheared and stretched, but its volume is kept.

\paragraph{On ``so the occupation is constant''.}
Conserved volume says nothing about $f$ until the counting of electrons is added. Follow a small cell with the flow. Trajectories through different points do not cross, so without collisions or interband transitions no electron enters or leaves the cell. The number $2f\,d^3r\,d^3k/(2\pi)^3$ in it is constant, and so is its volume. Therefore
\begin{equation}
\frac{df}{dt}=\frac{\partial f}{\partial t}+\mathbf v\cdot\nabla_{\mathbf r}f
-\frac1\hbar\nabla_{\mathbf r}U\cdot\nabla_{\mathbf k}f=0 .
\label{vlasov}
\end{equation}
This is part 1. It refers to a moving point. At a fixed point $f$ changes whenever the last two terms do not cancel.

\paragraph{A solution written out.}
Take one dimension and a uniform field $\mathcal E\neq0$ along $x$, so that $U=e\mathcal Ex$ and $\hbar\dot k=-e\mathcal E$. The point that reaches $(x,k)$ at time $t$ started at
\begin{equation}
k_0=k+\frac{e\mathcal Et}{\hbar},\qquad
x_0=x+\frac{E(k)-E(k_0)}{e\mathcal E} .
\label{back}
\end{equation}
The second equation is the conservation of $E(k)+e\mathcal Ex$. With the initial occupation $f_0$, the solution of (\ref{vlasov}) is $f(x,k,t)=f_0(x_0,k_0)$. The initial pattern is carried along, and no value of $f$ is created that was absent at the start.

\paragraph{On ``a filled band stays filled''.}
Let $E$ and $U$ have continuous second derivatives. The speed $|\mathbf v|$ is then bounded on the closed zone, so in a finite time $\mathbf r$ stays in a bounded region, where the force is bounded too. Each trajectory can therefore be continued backwards to $t=0$. If $f=1$ at every starting point, then $f=1$ at every later point, which is part 2.

The word ``every'' matters. If the band is filled in one region of space and partly empty in another, the occupation at a point of the first region equals, some time later, the value upstream on its trajectory. That value may be less than 1. Local filling is preserved for those points whose trajectories started in the filled set.

\paragraph{On electrons that leave the zone.}
The points $\mathbf k$ and $\mathbf k+\mathbf G$, with $\mathbf G$ a reciprocal lattice vector, denote the same Bloch state. An electron that passes a zone face is at the same moment at the equivalent point of the opposite face. Phase space has no edge in $\mathbf k$ through which electrons could drain. In a filled band under a uniform field each electron changes its $\mathbf k$ steadily, while the set of occupied states is unchanged.

\paragraph{On ``its current vanishes''.}
The integral of a gradient over the zone is zero by periodicity, for an oblique lattice as well. Write $\mathbf k=\sum_i x_i\mathbf b_i$ with primitive reciprocal vectors $\mathbf b_i$, and let $\mathbf a_i$ be the direct vectors with $\mathbf a_i\cdot\mathbf b_j=2\pi\delta_{ij}$. Then $x_i=\mathbf a_i\cdot\mathbf k/2\pi$ and
\begin{equation}
\nabla_{\mathbf k}E=\sum_i\frac{\mathbf a_i}{2\pi}\frac{\partial E}{\partial x_i},
\qquad
\int_0^1\frac{\partial E}{\partial x_i}\,dx_i=E\big|_{x_i=1}-E\big|_{x_i=0}=0 .
\label{zero}
\end{equation}
The cell $0\le x_i<1$ holds the same states as the Brillouin zone, and $\mathbf v$ is periodic, so the integral over the zone vanishes too. With $f=1$ in (\ref{j}) this is part 3. The proof does not use $E(\mathbf k)=E(-\mathbf k)$; a band without that symmetry is equally inert.

\paragraph{On ``$+e$ times the sum over empty states''.}
Insert $f=1-(1-f)$ in (\ref{j}). The 1 contributes zero by (\ref{zero}), and the rest is (\ref{hole}). This proves part 4. The step is an identity, so it does not require that few states are empty.

The velocity in (\ref{hole}) is that of the band at the empty $\mathbf k$, with no change of sign. Since $1-f$ obeys (\ref{vlasov}) as well, empty states move by (\ref{eom}), exactly as electrons placed there would. Near a maximum $E=E_0-\hbar^2k^2/2m_h$ with $m_h>0$, the velocity is $\mathbf v=-\hbar\mathbf k/m_h$. In a field with components $\mathcal E_i$ one has $\hbar\dot k_i=-e\mathcal E_i$, and so $\dot v_i=+e\mathcal E_i/m_h$. The empty state accelerates like a positive charge with a positive mass.

\paragraph{On the term ``group-velocity current''.}
If the band has a Berry curvature $\mathbf W(\mathbf k)$, in the convention $\dot{\mathbf r}=\mathbf v-\dot{\mathbf k}\times\mathbf W$, the velocity gains the term $\hbar^{-1}\nabla_{\mathbf r}U\times\mathbf W$. Its divergence in $\mathbf r$ is $\hbar^{-1}\mathbf W\cdot(\nabla_{\mathbf r}\times\nabla_{\mathbf r}U)=0$. Part 1 survives with the new trajectories. If $\mathbf W$ is continuously differentiable and $\nabla_{\mathbf r}U$ is bounded, the speed $|\dot{\mathbf r}|$ is again bounded, and part 2 survives too. Part 3 still holds for the current (\ref{j}), but it makes no claim about the current from the added term, which for a filled band is proportional to $\nabla_{\mathbf r}U\times\int\mathbf W\,d^3k$.

\section*{Second route: the density matrix in Wannier states}

\paragraph{What replaces the trajectories.}
This route starts from the Schr\"odinger equation and uses neither (\ref{eom}) nor (\ref{div}). Let $|\mathbf R\rangle$ be the orthonormal Wannier states of the band, one per cell and spin. The band part of the Hamiltonian is $\langle\mathbf R|H_0|\mathbf R'\rangle=t_{\mathbf R-\mathbf R'}$ with $t_{-\mathbf D}=t_{\mathbf D}^*$ and finite range, and
\begin{equation}
E(\mathbf k)=\sum_{\mathbf D}t_{\mathbf D}\,e^{-i\mathbf k\cdot\mathbf D} .
\label{band}
\end{equation}
The potential is taken as diagonal, with elements $U(\mathbf R)$. The one-particle density matrix $\rho$ for one spin has eigenvalues between 0 and 1 and obeys
\begin{equation}
i\hbar\,\dot\rho=[H_0+U,\rho] .
\label{vn}
\end{equation}

\paragraph{Filled stays filled, in one line.}
A filled band has $\rho=1$, the unit matrix. It commutes with every Hamiltonian of the band, so $\dot\rho=0$. No slow variation of $U$ is needed for this step, provided that the one-band Hamiltonian still applies. This is part 2.

\paragraph{Where $f(\mathbf r,\mathbf k)$ comes from.}
Define an occupation on the lattice by a Fourier sum along one row of $\rho$:
\begin{equation}
f(\mathbf R,\mathbf k)=\sum_{\mathbf S}e^{-i\mathbf k\cdot\mathbf S}\rho_{\mathbf R,\mathbf R-\mathbf S} .
\label{symbol}
\end{equation}
Its mean over the zone is $\rho_{\mathbf R\mathbf R}$, the number of electrons of one spin on cell $\mathbf R$. For $\rho=1$ it equals 1 at all $\mathbf R$ and $\mathbf k$. Taking the same sum of (\ref{vn}) gives, with no approximation,
\begin{equation}
i\hbar\frac{\partial f}{\partial t}
=\sum_{\mathbf D}t_{\mathbf D}e^{-i\mathbf k\cdot\mathbf D}
\bigl[f(\mathbf R-\mathbf D,\mathbf k)-f(\mathbf R,\mathbf k)\bigr]
+\sum_{\mathbf S}e^{-i\mathbf k\cdot\mathbf S}
\bigl[U(\mathbf R)-U(\mathbf R-\mathbf S)\bigr]\rho_{\mathbf R,\mathbf R-\mathbf S} .
\label{exact}
\end{equation}
The first bracket arises because $H_0$ on the left of $\rho$ shifts the row, while $H_0$ on the right leaves the row in place.

\paragraph{Where slow variation enters.}
Let $f$ and $U$ be smooth in $\mathbf R$, and keep first derivatives:
\begin{equation}
f(\mathbf R-\mathbf D,\mathbf k)-f(\mathbf R,\mathbf k)\to-\mathbf D\cdot\nabla_{\mathbf R}f,
\qquad
U(\mathbf R)-U(\mathbf R-\mathbf S)\to\mathbf S\cdot\nabla_{\mathbf R}U .
\label{grad}
\end{equation}
Differentiating (\ref{band}) and (\ref{symbol}) with respect to $\mathbf k$ gives
\begin{equation}
\sum_{\mathbf D}\mathbf D\,t_{\mathbf D}e^{-i\mathbf k\cdot\mathbf D}=i\nabla_{\mathbf k}E,
\qquad
\sum_{\mathbf S}\mathbf S\,e^{-i\mathbf k\cdot\mathbf S}\rho_{\mathbf R,\mathbf R-\mathbf S}=i\nabla_{\mathbf k}f .
\label{moments}
\end{equation}
Equation (\ref{exact}) becomes $i\hbar\,\partial_tf=-i\nabla_{\mathbf k}E\cdot\nabla_{\mathbf R}f+i\nabla_{\mathbf R}U\cdot\nabla_{\mathbf k}f$. Divided by $i\hbar$, this is (\ref{vlasov}). Its characteristics are the trajectories (\ref{eom}), which are here an outcome, and $f$ is constant along them. This is part 1.

The sum (\ref{symbol}) can be complex when $\rho$ varies from cell to cell. The coefficients of (\ref{vlasov}) are real, so the real part obeys the equation by itself and serves as the occupation.

\paragraph{When nothing is dropped.}
For a uniform field $U$ is linear, and the second replacement in (\ref{grad}) is an identity. If $f$ is also independent of $\mathbf R$ at the start, the first bracket in (\ref{exact}) vanishes, and $f$ remains independent of $\mathbf R$. In one dimension $f(k,t)=f_0(k+e\mathcal Et/\hbar)$ then solves the full equation (\ref{exact}).

\paragraph{The current without an integral over the zone.}
The velocity operator is $(i/\hbar)[H_0+U,\mathbf R]$, where $\mathbf R$ denotes the diagonal matrix of cell positions. The potential commutes with it, and
\begin{equation}
\mathbf v_{\mathbf R\mathbf R'}=-\frac i\hbar(\mathbf R-\mathbf R')\,t_{\mathbf R-\mathbf R'},
\qquad \mathbf v_{\mathbf R\mathbf R}=0 .
\label{vop}
\end{equation}
By (\ref{moments}) its Fourier sum is $\nabla_{\mathbf k}E/\hbar$. With the cell volume $\Omega$, the current density assigned to cell $\mathbf R$ is
\begin{equation}
\mathbf j(\mathbf R)=-\frac{2e}{\Omega}\,{\rm Re}\,(\rho\mathbf v)_{\mathbf R\mathbf R} .
\label{jcell}
\end{equation}
Inserting (\ref{symbol}) shows that $(\rho\mathbf v)_{\mathbf R\mathbf R}=\Omega\int_{\rm BZ}f\,\mathbf v\,d^3k/(2\pi)^3$, so (\ref{jcell}) agrees with (\ref{j}). For $\rho=1$ the current is a diagonal element of $\mathbf v$ and vanishes, because a hop of zero length carries no charge. This is part 3.

Now write $\rho=1-\eta$, where $\eta$ is the density matrix of the empty states. The unit matrix drops out, and $\mathbf j(\mathbf R)=+(2e/\Omega)\,{\rm Re}\,(\eta\mathbf v)_{\mathbf R\mathbf R}$. This is part 4, and $\eta$ obeys (\ref{vn}) as $\rho$ does.

\section*{At work: a compensated semimetal}

\paragraph{Why equal pockets stay equal.}
Consider two bands with two electrons per cell in total, enough to fill the lower band. If the bands overlap in energy, each electron in the upper band leaves one empty state in the lower. The electron density $n$ then equals the density $p$ of empty states. The flow conserves the number in each band separately, so the balance persists in the field.

\paragraph{A model chain.}
Take a chain as a model of a compensated semimetal of the kind of Bi. Its parameters are assumed, and its numbers belong to the model. The bands are
\begin{equation}
E_c=\Delta+2t_c\cos ka,\qquad E_v=2t_v\cos ka ,
\label{chain}
\end{equation}
with assumed values $\Delta=$ 1.5~eV, $t_c=$ 0.5~eV, $t_v=$ 0.3~eV and $a=$ 0.4~nm. The upper band has its minimum at $ka=\pi$, the lower its maximum at $k=0$. The bands do not touch at any $k$, but they overlap in energy by $2(t_c+t_v)-\Delta=$ 0.100~eV.

At zero temperature and zero field, the electron pocket is $|ka-\pi|<q$ and the pocket of empty states is $|ka|<q$. Equal energies at the two edges require
\begin{equation}
\cos q=\frac{\Delta}{2(t_c+t_v)},
\label{q}
\end{equation}
so $q=$ 0.355. Each pocket holds $n=p=2q/\pi a=$ 0.566 states per nm of chain, both spins counted.

\paragraph{Why the currents add.}
Switch on a uniform field $\mathcal E$ at $t=0$. After a time $t$ both pockets are shifted by $-\theta$ in $ka$, with $\theta=e\mathcal Et/\hbar$ times $a$. Since $v$ is a derivative of $E$, each current is a difference of band energies at the pocket edges:
\begin{eqnarray}
I_c&=&-\frac{e}{\pi\hbar}\bigl[E_c(\pi+q-\theta)-E_c(\pi-q-\theta)\bigr]
=\frac{4et_c}{\pi\hbar}\sin q\,\sin\theta ,\label{ic}\\
I_v&=&+\frac{e}{\pi\hbar}\bigl[E_v(q-\theta)-E_v(-q-\theta)\bigr]
=\frac{4et_v}{\pi\hbar}\sin q\,\sin\theta .\label{iv}
\end{eqnarray}
The arguments are values of $ka$. The first line counts electrons with charge $-e$, the second empty states with charge $+e$. The pockets shift the same way, but the band curvatures at their centres have opposite signs, and so have the mean velocities. The opposite charges make both currents positive for $0<\theta<\pi$.

For an assumed field of 1000~V/cm acting for an assumed time of 1~ps without collisions, $\theta=$ 0.0608, which is smaller than $q$. The currents are $I_c=$ 3.28~$\mu$A and $I_v=$ 1.97~$\mu$A, together 5.24~$\mu$A. Summing $-ev$ over all occupied states of the lower band gives the same $I_v$.

\paragraph{Compensation is not cancellation.}
To lowest order in $q$ and $\theta$, with $1/m_e=2t_ca^2/\hbar^2$ and $1/m_h=2t_va^2/\hbar^2$, the sum of (\ref{ic}) and (\ref{iv}) is
\begin{equation}
I=n e^2\mathcal E t\left(\frac1{m_e}+\frac1{m_h}\right) .
\label{sum}
\end{equation}
The mobile charges $-en$ and $+ep$ cancel; their currents do not.

\section*{What each route assumes}

\paragraph{Both routes.}
One isolated band with equal occupation of both spins, no magnetic field, no collisions, no interband transitions, and the group-velocity current as the quantity of interest. In the semimetal these premises apply to each band separately.

\paragraph{The first route.}
It takes the semiclassical equations (\ref{eom}) as given, with $E$ and $U$ twice continuously differentiable. It also takes for granted that an occupation can be assigned to points of phase space and that electrons move with those points. Parts 1 and 2 then follow from zero divergence and conserved number, parts 3 and 4 from the periodicity of $E$.

\paragraph{The second route.}
It takes the one-particle Schr\"odinger equation within the band, localized Wannier states with hopping of finite range, and a potential diagonal in them. Parts 2, 3 and 4 need no gradient expansion. Part 1 needs $f$ and $U$ so smooth in $\mathbf R$ that second derivatives may be dropped over the range of the hops and of $\rho$; for a uniform field and a uniform initial state this last premise is not needed.